\section{The Schottky positive column and the similarity law for the electron temperature}

\subsection{Premises and conventions}

A long cylindrical plasma column of radius $R$ is steady, axisymmetric and uniform along its axis $z$. There is no magnetic field. The elementary charge is $e>0$, and radial fluxes are counted positive towards the wall. The derivation rests on the following premises.

\begin{enumerate}
\item The charged particles are electrons of mass $m$ and singly charged positive ions of mass $M$. The column is quasineutral, so both densities equal $n(r)$.
\item The neutral gas is at rest, with uniform density $N$ and temperature $T_\mathrm{g}$. The electrons are Maxwellian with a uniform temperature $T_\mathrm{e}$, and the ions have the temperature $T_\mathrm{i}=T_\mathrm{g}$. Thermal energies are written $\theta_\mathrm{e}=k_\mathrm{B}T_\mathrm{e}$ and $\theta_\mathrm{g}=k_\mathrm{B}T_\mathrm{g}$.
\item Charged particles lose momentum to the gas with frequencies $\nu_\mathrm{e}=k_\mathrm{e}N$ and $\nu_\mathrm{i}=k_\mathrm{i}N$. The rate coefficient $k_\mathrm{e}$ may depend on $T_\mathrm{e}$, and $k_\mathrm{i}$ on $T_\mathrm{g}$. Inertia is omitted from the momentum equations.
\item Electron impact on ground-state gas creates electron--ion pairs at the rate $\nu_\mathrm{iz}n$ per volume, with $\nu_\mathrm{iz}=K(T_\mathrm{e})N$. There is no loss in the volume.
\item The wall sheath is given zero thickness, and the density is set to $n(R)=0$. On the axis the density and the fluxes are finite, and $n>0$ for $0\le r<R$.
\end{enumerate}

\subsection{Ambipolar flux}

Each pair creation adds one electron and one ion, so both species obey a continuity equation with the same source:
\begin{equation}
\frac1r\frac{d}{dr}\left(r\Gamma_\mathrm{e}\right)=\nu_\mathrm{iz}n,\qquad
\frac1r\frac{d}{dr}\left(r\Gamma_\mathrm{i}\right)=\nu_\mathrm{iz}n .
\label{eq:cont}
\end{equation}
Their difference shows that $r(\Gamma_\mathrm{e}-\Gamma_\mathrm{i})$ is a constant. Finite fluxes make it zero at $r=0$, hence everywhere, and $\Gamma_\mathrm{e}=\Gamma_\mathrm{i}=\Gamma$.

With $E_r$ the radial electric field, the momentum equations are
\begin{align}
0&=-\theta_\mathrm{e}\frac{dn}{dr}-enE_r-m\nu_\mathrm{e}\Gamma,\label{eq:mome}\\
0&=-\theta_\mathrm{g}\frac{dn}{dr}+enE_r-M\nu_\mathrm{i}\Gamma.\label{eq:momi}
\end{align}
The temperatures stand outside the derivatives because they are uniform. Adding the two equations removes the field and gives
\begin{equation}
\Gamma=-D_\mathrm{a}\frac{dn}{dr},\qquad
D_\mathrm{a}=\frac{\theta_\mathrm{e}+\theta_\mathrm{g}}{m\nu_\mathrm{e}+M\nu_\mathrm{i}} .
\label{eq:Da}
\end{equation}
In terms of the mobilities $\mu_\mathrm{e}=e/(m\nu_\mathrm{e})$ and $\mu_\mathrm{i}=e/(M\nu_\mathrm{i})$ and the diffusion coefficients $D_\mathrm{e}=\theta_\mathrm{e}/(m\nu_\mathrm{e})$ and $D_\mathrm{i}=\theta_\mathrm{g}/(M\nu_\mathrm{i})$, this is the ambipolar coefficient
\begin{equation}
D_\mathrm{a}=\frac{\mu_\mathrm{i}D_\mathrm{e}+\mu_\mathrm{e}D_\mathrm{i}}{\mu_\mathrm{i}+\mu_\mathrm{e}} .
\end{equation}

\subsection{Radial profile and ionization frequency}

Since $N$ and both temperatures are uniform, so is $D_\mathrm{a}$. Inserting Eq.~(\ref{eq:Da}) into Eq.~(\ref{eq:cont}) yields
\begin{equation}
\frac1r\frac{d}{dr}\left(r\frac{dn}{dr}\right)+q^2n=0,\qquad
q^2=\frac{\nu_\mathrm{iz}}{D_\mathrm{a}} .
\end{equation}
This is Bessel's equation of order zero in the variable $qr$. Its general solution is $AJ_0(qr)+BY_0(qr)$. The function $Y_0$ diverges on the axis, so $B=0$. Because $J_0(0)=1$, the constant $A$ is the axial density $n_0$.

The wall condition requires $J_0(qR)=0$. If $qR$ were the second or a higher zero, $n$ would vanish at some radius inside the column, contrary to premise 5. Therefore $qR=j$, where $j=2.405$ is the first positive zero of $J_0$, and
\begin{equation}
n(r)=n_0J_0\!\left(\frac{jr}{R}\right),\qquad
\nu_\mathrm{iz}=D_\mathrm{a}\frac{j^2}{R^2} .
\label{eq:balance}
\end{equation}
The second relation fixes the ionization frequency that a steady column must have. It does not contain the charged-particle density $n$.

\subsection{Wall flux, mean density and current}

The derivative $J_0'(x)=-J_1(x)$ gives the flux at the wall:
\begin{equation}
\Gamma(R)=jJ_1(j)\,\frac{D_\mathrm{a}n_0}{R}=1.25\,\frac{D_\mathrm{a}n_0}{R} .
\label{eq:wall}
\end{equation}
The mean density over the cross-section follows from $d(xJ_1)/dx=xJ_0$:
\begin{equation}
\bar n=\frac{2}{R^2}\int_0^R n(r)\,r\,dr
=\frac{2n_0}{j^2}\int_0^{j}xJ_0(x)\,dx
=\frac{2J_1(j)}{j}\,n_0=0.432\,n_0 .
\label{eq:mean}
\end{equation}
These results satisfy the particle balance per unit length. Production is $\pi R^2\nu_\mathrm{iz}\bar n=2\pi jJ_1(j)D_\mathrm{a}n_0$, which equals the wall loss $2\pi R\,\Gamma(R)$.

In an axial field $E_z$ that is uniform over the cross-section, the drift speeds are $eE_z/(m\nu_\mathrm{e})$ for electrons and $eE_z/(M\nu_\mathrm{i})$ for ions, in opposite directions. Their currents add to
\begin{equation}
I=\pi R^2\bar n\,e^2E_z\left(\frac{1}{m\nu_\mathrm{e}}+\frac{1}{M\nu_\mathrm{i}}\right).
\label{eq:current}
\end{equation}
The current thus enters through $\bar n$ and $E_z$, neither of which appears in the ionization condition of Eq.~(\ref{eq:balance}).

\subsection{Similarity law}

Let $\beta=mk_\mathrm{e}+Mk_\mathrm{i}$, so that $D_\mathrm{a}=(\theta_\mathrm{e}+\theta_\mathrm{g})/(\beta N)$. With $\nu_\mathrm{iz}=KN$, Eq.~(\ref{eq:balance}) becomes
\begin{equation}
(NR)^2=\frac{j^2(\theta_\mathrm{e}+\theta_\mathrm{g})}{\beta\,K(T_\mathrm{e})} .
\label{eq:similarity}
\end{equation}
For a given gas and a given $T_\mathrm{g}$, the right-hand side is a function of $T_\mathrm{e}$ alone. Where this function can be inverted, $T_\mathrm{e}$ is a function of $NR$ and does not depend on the current. For an ideal gas $N=p/(k_\mathrm{B}T_\mathrm{g})$, with $p$ the neutral gas pressure. At fixed $T_\mathrm{g}$ the law can then be written as $T_\mathrm{e}(pR)$.

\subsection{A model ionization rate}

To make the law explicit, assume an ionization cross-section that vanishes below the threshold energy $\mathcal E$ and rises linearly above it:
\begin{equation}
\sigma(\varepsilon)=\sigma_0\,\frac{\varepsilon-\mathcal E}{\mathcal E},\qquad \varepsilon>\mathcal E .
\end{equation}
Here $\varepsilon$ is the electron energy, and the target molecules are taken at rest. Averaging $\sigma v$, with $v=\sqrt{2\varepsilon/m}$, over the Maxwellian energy distribution $2\pi^{-1/2}\theta_\mathrm{e}^{-3/2}\varepsilon^{1/2}e^{-\varepsilon/\theta_\mathrm{e}}$ gives
\begin{equation}
K=\sqrt{\frac{8\theta_\mathrm{e}}{\pi m}}\;\frac{1}{\theta_\mathrm{e}^2}
\int_{\mathcal E}^{\infty}\sigma(\varepsilon)\,\varepsilon\,e^{-\varepsilon/\theta_\mathrm{e}}\,d\varepsilon .
\end{equation}
With $u=\varepsilon-\mathcal E$, the integral is
\begin{equation}
\frac{\sigma_0e^{-\mathcal E/\theta_\mathrm{e}}}{\mathcal E}\int_0^\infty u(u+\mathcal E)e^{-u/\theta_\mathrm{e}}\,du
=\frac{\sigma_0e^{-\mathcal E/\theta_\mathrm{e}}}{\mathcal E}\left(2\theta_\mathrm{e}^3+\mathcal E\theta_\mathrm{e}^2\right),
\end{equation}
and therefore
\begin{equation}
K=\sigma_0\sqrt{\frac{8\theta_\mathrm{e}}{\pi m}}\left(1+\frac{2\theta_\mathrm{e}}{\mathcal E}\right)e^{-\mathcal E/\theta_\mathrm{e}} .
\label{eq:K}
\end{equation}

In this model $k_\mathrm{e}$ and $k_\mathrm{i}$ are also assumed constant. Equation~(\ref{eq:similarity}) then reads $(NR)^2G=j^2/\beta$ with $G=K/(\theta_\mathrm{e}+\theta_\mathrm{g})$. The logarithmic derivative of $G$ is
\begin{equation}
\frac{d\ln G}{d\theta_\mathrm{e}}=\frac{1}{2\theta_\mathrm{e}}+\frac{2}{\mathcal E+2\theta_\mathrm{e}}
+\frac{\mathcal E}{\theta_\mathrm{e}^2}-\frac{1}{\theta_\mathrm{e}+\theta_\mathrm{g}} .
\label{eq:dG}
\end{equation}
Since $1/(\theta_\mathrm{e}+\theta_\mathrm{g})<1/\theta_\mathrm{e}$, replacing the last fraction by $1/\theta_\mathrm{e}$ gives a lower bound:
\begin{equation}
\frac{d\ln G}{d\theta_\mathrm{e}}>
\frac{2\mathcal E^2+3\mathcal E\theta_\mathrm{e}+2\theta_\mathrm{e}^2}{2\theta_\mathrm{e}^2(\mathcal E+2\theta_\mathrm{e})}>0 .
\end{equation}
Hence $G$ increases strictly. It tends to zero as $\theta_\mathrm{e}\to0$, because of the exponential, and grows without bound as $\theta_\mathrm{e}^{1/2}$ for $\theta_\mathrm{e}\to\infty$. Each positive $NR$ therefore has one electron temperature, and this temperature falls as $NR$ rises.

In the scaled variables $w=\theta_\mathrm{e}/\mathcal E$ and $g=\theta_\mathrm{g}/\mathcal E$, the condition becomes
\begin{equation}
\Lambda\sqrt w\,(1+2w)\,e^{-1/w}=w+g,\qquad
\Lambda=\frac{(NR)^2\beta\sigma_0}{j^2\mathcal E}\sqrt{\frac{8\mathcal E}{\pi m}} .
\label{eq:scaled}
\end{equation}
Differentiating the logarithm of $(NR)^2G=j^2/\beta$ at fixed $T_\mathrm{g}$ gives the sensitivity
\begin{equation}
\frac{d\ln T_\mathrm{e}}{d\ln(NR)}=-\frac{2}{\ell},\qquad
\ell=\frac12+\frac{2w}{1+2w}+\frac1w-\frac{w}{w+g},
\label{eq:slope}
\end{equation}
where $\ell=\theta_\mathrm{e}\,d\ln G/d\theta_\mathrm{e}$ follows from Eq.~(\ref{eq:dG}).

\subsection{Numerical illustration: a nitrogen process-plasma tube}

Consider a model column in a tubular plasma source for wafer processing, filled with nitrogen at $p=10$ Pa and $T_\mathrm{g}=300$ K. The tube radius is $R=2$ cm, the ion mass is $M=28$ amu, and the axial density is set to $n_0=0.01$ $\mu\mathrm{m}^{-3}$. The remaining parameters are assumed: $\mathcal E=15$ eV, $\sigma_0=1$ \AA$^2$, $k_\mathrm{i}=1$ nm$^3$/ps and $k_\mathrm{e}=100$ nm$^3$/ps. The results below belong to this model.

The ideal-gas density gives the collision frequencies $\nu_\mathrm{i}=2.41$ $\mu\mathrm{s}^{-1}$ and $\nu_\mathrm{e}=241$ $\mu\mathrm{s}^{-1}$. The scaled parameter is $\Lambda=203$, and Eq.~(\ref{eq:scaled}) has the root $w=0.154$. The electron temperature is therefore
\begin{equation}
k_\mathrm{B}T_\mathrm{e}=w\mathcal E=2.31\ \mathrm{eV}.
\end{equation}

Equation~(\ref{eq:Da}) now gives $D_\mathrm{a}=3.32$ m$^2$/s, and Eq.~(\ref{eq:balance}) gives $\nu_\mathrm{iz}=48.0$ ms$^{-1}$. From Eqs.~(\ref{eq:wall}) and (\ref{eq:mean}), the wall flux is $2.07$ $\mu\mathrm{m}^{-2}\,\mu\mathrm{s}^{-1}$ and the mean density is $0.00432$ $\mu\mathrm{m}^{-3}$. Doubling $n_0$ doubles these last two values and leaves $T_\mathrm{e}$ unchanged.

The sensitivity of Eq.~(\ref{eq:slope}) is $-0.320$, so a small relative increase of $pR$ at fixed $T_\mathrm{g}$ lowers $T_\mathrm{e}$ by $0.320$ times that relative increase. If the pressure is doubled and the radius halved at fixed $T_\mathrm{g}$, $\Lambda$ keeps its value. The electron temperature is again $2.31$ eV, while $\nu_\mathrm{iz}=KN$ doubles.